# Can a deep defect have a level close to a band edge?: verification in Python

```python
"""
Result under test: equal binding energy does not imply equal localization.
A compact orbital d (energy level) coupled to a parabolic band (edge 0, mass m)
by a short-range form factor has, at E = -q^2/(2m), the orbital weight
  l=0: Z = x(1+x)^3 / (x(1+x)^3 + g)      l=1: Z = (1+x)^4 / ((1+x)^4 + g)
with x = q/b, T = b^2/(2m), g = (W/T)^2. Here 1/b is the coupling range and
W^2 is the integral of the squared coupling over k. Near the edge Z vanishes
for l=0 and stays finite for l=1. The reference is a hydrogenic donor with
mass m and dielectric constant eps. Hartree atomic units are used inside.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import jn_zeros

MEV = 1000 * physical_constants["Hartree energy in eV"][0]
m, eps, b, W = 0.3, 12.0, 0.5, 0.08
radius = 10.0
T = b**2 / (2 * m)
g = (W / T)**2
E_cross = g**2 * T


def coupling_squared(k, l):
    if l == 0:
        return 4 * b * W**2 / np.pi * k**2 / (k**2 + b**2)**2
    return 16 * b * W**2 / (3 * np.pi) * k**4 / (k**2 + b**2)**3


def self_energy(q, l):
    if l == 0:
        return -2 * m * W**2 / (b + q)**2
    return -2 * m * W**2 * (b + 3 * q) / (3 * (b + q)**3)


def orbital_weight(binding, l):
    x = np.sqrt(binding / T)
    p = x * (1 + x)**3 if l == 0 else (1 + x)**4
    return p / (p + g)


def level_for(binding, l):
    return -binding - self_energy(np.sqrt(2 * m * binding), l)


def binding_from_level(level, l):
    q = brentq(lambda s: -s**2 / (2 * m) - level - self_energy(s, l),
               0.0, 3.0, xtol=1e-14)
    return q**2 / (2 * m)


def integrate_k(func):
    cuts = [0.0, 0.02, 0.1, 1.0, np.inf]
    return sum(quad(func, lo, hi, epsabs=1e-13, epsrel=1e-10)[0]
               for lo, hi in zip(cuts[:-1], cuts[1:]))


# Continuum discretized on a sinh-mapped Gauss-Legendre grid.
nodes, gauss = np.polynomial.legendre.leggauss(600)
s_max = np.arcsinh(200.0 / 0.1)
s_grid = 0.5 * s_max * (nodes + 1)
k_grid = 0.1 * np.sinh(s_grid)
k_weight = 0.5 * s_max * gauss * 0.1 * np.cosh(s_grid)


def diagonalize(level, l, edge=0.0):
    H = np.diag(np.concatenate(([level], edge + k_grid**2 / (2 * m))))
    H[0, 1:] = H[1:, 0] = np.sqrt(coupling_squared(k_grid, l) * k_weight)
    return eigh(H, subset_by_index=[0, 1])


# Hydrogenic donor: radial finite differences in units of its Bohr radius.
a_donor = eps / m
E_donor = m / (2 * eps**2)
step = 0.01
r = step * np.arange(1, 4001)


def radial_ground(cut):
    potential = np.where(r <= cut, -1 / r, 0.0)
    vals, vecs = eigh_tridiagonal(1 / step**2 + potential,
                                  np.full(r.size - 1, -0.5 / step**2),
                                  select="i", select_range=(0, 0))
    return vals[0], vecs[:, 0]


e_full, u_full = radial_ground(np.inf)
assert abs(e_full * m / eps**2 + E_donor) < 1e-3 * E_donor
y = radius / a_donor
donor_inside = 1 - np.exp(-2 * y) * (1 + 2 * y + 2 * y**2)
last = int(round(y / step))
inside_grid = np.sum(u_full[:last]**2) - 0.5 * u_full[last - 1]**2
assert abs(inside_grid / donor_inside - 1) < 0.01

cut_critical = jn_zeros(0, 1)[0]**2 / 8


def slope_zero(t, state):
    return state[1]


slope_zero.terminal = True
slope_zero.direction = -1
start = 1e-6
zero_energy = solve_ivp(lambda t, s: [s[1], -2 * s[0] / t], (start, 2.0),
                        [start - start**2, 1 - 2 * start],
                        events=slope_zero, rtol=1e-10, atol=1e-13)
assert abs(zero_energy.t_events[0][0] - cut_critical) < 1e-5
assert radial_ground(0.9 * cut_critical)[0] > 0
assert radial_ground(1.1 * cut_critical)[0] < 0

# Short-range centre: formulas against quadrature and diagonalization.
q0 = np.sqrt(2 * m * E_donor)
levels, weights, slopes, shifted = [], [], [], []
rise = 10.0 / MEV
for l in (0, 1):
    assert abs(integrate_k(lambda k: coupling_squared(k, l)) / W**2 - 1) < 1e-7
    sigma_num = integrate_k(lambda k: coupling_squared(k, l)
                            / (-E_donor - k**2 / (2 * m)))
    assert abs(sigma_num / self_energy(q0, l) - 1) < 1e-7
    norm_num = 1 + integrate_k(lambda k: coupling_squared(k, l)
                               / (E_donor + k**2 / (2 * m))**2)
    Z = orbital_weight(E_donor, l)
    assert abs(norm_num * Z - 1) < 1e-7

    level = level_for(E_donor, l)
    vals, vecs = diagonalize(level, l)
    assert abs(vals[0] + E_donor) < 1e-8 and vals[1] > -1e-8
    assert abs(vecs[0, 0]**2 - Z) < 1e-4
    if l == 0:
        band_vector = vecs[1:, 0]

    critical = -self_energy(0.0, l)
    assert diagonalize(1.02 * critical, l)[0][0] > -1e-8
    below = diagonalize(0.98 * critical, l)[0]
    assert below[0] < -1e-6 and below[1] > -1e-8

    h = 2e-5
    slope = (diagonalize(level, l, h)[0][0]
             - diagonalize(level, l, -h)[0][0]) / (2 * h)
    assert abs(slope - (1 - Z)) < 1e-3
    new_binding = binding_from_level(level - rise, l)
    moved = diagonalize(level, l, rise)[0][0]
    assert abs((rise - moved) - new_binding) < 1e-8
    levels.append(level)
    weights.append(Z)
    slopes.append(slope)
    shifted.append(new_binding)

# Real-space band component for l=0.
shape_norm = (b - q0)**2 / (2 * q0 * b * (b + q0))
amplitude = np.sqrt((1 - weights[0]) / shape_norm)


def band_wave(t):
    return amplitude * (np.exp(-q0 * t) - np.exp(-b * t))


for point in (2.0, 6.0, 12.0):
    transform = np.sqrt(2 / np.pi) * np.sum(
        np.sqrt(k_weight) * band_vector * np.sin(k_grid * point))
    assert abs(abs(transform) / band_wave(point) - 1) < 5e-3
band_inside = quad(lambda t: band_wave(t)**2, 0, radius)[0]
band_outside = quad(lambda t: band_wave(t)**2, radius, np.inf)[0]
assert abs(band_inside + band_outside + weights[0] - 1) < 1e-7

# Approach to the band edge.
scan = []
for binding_mev in (100.0, 10.0, 1.0, 0.1):
    row = []
    for l in (0, 1):
        binding = binding_mev / MEV
        vecs = diagonalize(level_for(binding, l), l)[1]
        Z = orbital_weight(binding, l)
        assert abs(vecs[0, 0]**2 / Z - 1) < 3e-3
        row.append(Z)
    scan.append((binding_mev, row))
tiny = 2e-7
Z_tiny = [diagonalize(level_for(tiny, l), l)[1][0, 0]**2 for l in (0, 1)]
# Finite-energy corrections to the l=0 limit are about two percent here.
assert abs(Z_tiny[0] / np.sqrt(tiny / E_cross) - 1) < 0.03
assert abs(Z_tiny[1] * (1 + g) - 1) < 1e-3

print(f"band mass m = {m:.2f} electron masses")
print(f"dielectric constant eps = {eps:.1f} (dimensionless)")
print(f"form-factor parameter b = {b:.2f} 1/bohr")
print(f"coupling range 1/b = {1/b:.2f} bohr")
print(f"total coupling W = {W:.3f} hartree")
print(f"form-factor energy T = {T:.5f} hartree")
print(f"coupling ratio g = {g:.5f} (dimensionless)")
print(f"common binding energy = {E_donor:.6f} hartree")
print(f"common binding energy = {E_donor*MEV:.2f} meV")
print(f"hydrogenic Bohr radius = {a_donor:.2f} bohr")
print(f"common outer decay constant q = {q0:.4f} 1/bohr")
print(f"ratio x = q/b = {q0/b:.4f} (dimensionless)")
print(f"critical Coulomb cutoff / Bohr radius = {cut_critical:.4f}")
print(f"critical Coulomb cutoff = {cut_critical*a_donor:.2f} bohr")
for l in (0, 1):
    print(f"l={l}: largest binding orbital level = "
          f"{-self_energy(0.0, l):.6f} hartree")
    print(f"l={l}: chosen orbital level = {levels[l]:.6f} hartree")
    print(f"l={l}: self-energy = {self_energy(q0, l):.6f} hartree")
    print(f"l={l}: orbital weight Z = {weights[l]:.4f}")
    print(f"l={l}: numerical dE/dE_edge = {slopes[l]:.4f}")
    print(f"l={l}: binding after edge rise = {shifted[l]*MEV:.2f} meV")
print(f"edge rise = {rise*MEV:.1f} meV")
print(f"test radius = {radius:.1f} bohr")
print(f"hydrogenic probability inside = {donor_inside:.4f}")
print(f"l=0 band-part probability inside = {band_inside:.4f}")
print(f"l=0 band-part probability outside = {band_outside:.4f}")
print(f"l=0 total probability inside = {1-band_outside:.4f}")
print(f"l=1 upper bound on probability outside = {1-weights[1]:.4f}")
print(f"l=0 crossover energy E_x = {E_cross*MEV:.2f} meV")
for binding_mev, row in scan:
    print(f"binding {binding_mev:.1f} meV: Z(l=0) = {row[0]:.4f}, "
          f"Z(l=1) = {row[1]:.4f}")
print(f"l=1 edge limit of Z = {1/(1+g):.4f}")
print("tests ok")
```

It prints:

```
band mass m = 0.30 electron masses
dielectric constant eps = 12.0 (dimensionless)
form-factor parameter b = 0.50 1/bohr
coupling range 1/b = 2.00 bohr
total coupling W = 0.080 hartree
form-factor energy T = 0.41667 hartree
coupling ratio g = 0.03686 (dimensionless)
common binding energy = 0.001042 hartree
common binding energy = 28.35 meV
hydrogenic Bohr radius = 40.00 bohr
common outer decay constant q = 0.0250 1/bohr
ratio x = q/b = 0.0500 (dimensionless)
critical Coulomb cutoff / Bohr radius = 0.7229
critical Coulomb cutoff = 28.92 bohr
l=0: largest binding orbital level = 0.015360 hartree
l=0: chosen orbital level = 0.012890 hartree
l=0: self-energy = -0.013932 hartree
l=0: orbital weight Z = 0.6109
l=0: numerical dE/dE_edge = 0.3891
l=0: binding after edge rise = 34.59 meV
l=1: largest binding orbital level = 0.005120 hartree
l=1: chosen orbital level = 0.004045 hartree
l=1: self-energy = -0.005086 hartree
l=1: orbital weight Z = 0.9706
l=1: numerical dE/dE_edge = 0.0294
l=1: binding after edge rise = 38.06 meV
edge rise = 10.0 meV
test radius = 10.0 bohr
hydrogenic probability inside = 0.0144
l=0 band-part probability inside = 0.1150
l=0 band-part probability outside = 0.2741
l=0 total probability inside = 0.7259
l=1 upper bound on probability outside = 0.0294
l=0 crossover energy E_x = 15.41 meV
binding 100.0 meV: Z(l=0) = 0.7693, Z(l=1) = 0.9749
binding 10.0 meV: Z(l=0) = 0.4680, Z(l=1) = 0.9682
binding 1.0 meV: Z(l=0) = 0.2076, Z(l=1) = 0.9657
binding 0.1 meV: Z(l=0) = 0.0752, Z(l=1) = 0.9649
l=1 edge limit of Z = 0.9644
tests ok
```
